**How an added MIM capacitor changes SRAM critical charge**

**Model.** An SRAM storage node has capacitance C₀ to fixed potentials. A metal–insulator–metal (MIM) capacitor C_m couples it to the opposite storage node, which is taken to stay at its rail until the cell flips. The struck node then has total capacitance C = C₀ + C_m. Let v be the magnitude of its departure from the stored level. A resistance R returns the current v/R, and the cell flips if v reaches V_trip. A strike delivers a rectangular current pulse of height I and width T, so its charge is Q = IT.

Charge balance during the pulse reads C dv/dt + v/R = I with v(0) = 0, hence

v(t) = IR[1 − exp(−t/RC)].

The swing grows until t = T and decays afterwards, so the smallest upsetting current satisfies v(T) = V_trip. Multiplying that current by T gives the critical charge:

Q_crit = (V_trip T/R) / [1 − exp(−T/RC)].

With x = T/RC this is Q_crit = C V_trip x/(1 − e⁻ˣ). It tends to C V_trip for x → 0. For x → ∞ it approaches I_restore T, where I_restore = V_trip/R.

Let strikes arrive at rate Φ per unit area on a sensitive area A, all with the same pulse width, and let a fraction exp(−Q/Q_s) of them collect more charge than Q. The upset rate is then ΦA exp(−Q_crit/Q_s). A change ΔQ in critical charge multiplies it by exp(−ΔQ/Q_s) if Φ, A and Q_s stay fixed.

**Reference cell.** The assumed parameters are C₀ = 1 fF, C_m = 2 fF, R = 10 kΩ, V_trip = 0.4 V, T = 20 ps and Q_s = 0.5 fC. They give RC = 30.0 ps, x = 0.667 and Q_crit = 1.64 fC.

**Question.** Starting each time from the reference cell, predict the sign and size of the change in Q_crit when

(a) C_m is doubled to 4 fF;
(b) T is lengthened to 200 ps;
(c) R is doubled to 20 kΩ;
(d) V_trip is lowered to 0.36 V.

For (b), also predict what doubling C_m would then achieve.

**(a) Larger MIM capacitor**

*Reasoning.* A larger C makes the node charge more slowly, so Q_crit rises. Differentiating at fixed T, R and V_trip gives

∂Q_crit/∂C = V_trip [(x/2)/sinh(x/2)]².

The bracket is below 1 for x > 0 and grows as x falls. Since x falls as C rises, the gain must lie between the initial slope times ΔC and V_trip ΔC, that is, between 0.771 and 0.800 fC.

*Calculation.* Q_crit becomes 2.43 fC, a gain of 0.782 fC. The upset rate is multiplied by 0.209.

**(b) Longer pulse**

*Reasoning.* The restoring path removes charge for a longer time, so more must be supplied and Q_crit rises. The critical current Q_crit/T = I_restore/(1 − e⁻ˣ) falls with T, however, so the charge grows by less than the factor of 10 in pulse width. It must still exceed I_restore T = 8.00 fC.

*Calculation.* Now x = 6.67 and Q_crit = 8.01 fC, which is 4.87 times the reference value.

At this width the slope formula, evaluated before and after doubling C_m, places the capacitor's gain between 0.0454 and 0.243 fC. Direct calculation gives 0.139 fC, against 0.782 fC for the short pulse. The same added capacitor buys less charge because the threshold is now set mainly by the restoring current.

**(c) Weaker restoring path**

*Reasoning.* R and T enter Q_crit through the ratio T/R alone, so doubling R acts like halving T. Q_crit falls, but it stays above C V_trip = 1.20 fC. From x/(1 − e⁻ˣ) = 1 + x/2 + x²/12 + …, halving x lowers Q_crit, through second order, by

C V_trip (x/4 + x²/16) = 0.233 fC.

*Calculation.* Q_crit becomes 1.41 fC, a drop of 0.233 fC. The upset rate is multiplied by 1.59.

**(d) Smaller trip swing**

*Reasoning.* With R, C and T fixed, Q_crit is proportional to V_trip. Lowering V_trip by one tenth therefore lowers Q_crit by one tenth, whatever the pulse width. The resulting rate factor does depend on pulse width, because the exponential contains the absolute loss of charge.

*Calculation.* Q_crit falls by 0.164 fC to 1.48 fC, and the upset rate is multiplied by 1.39. For the longer pulse of (b), the same one-tenth reduction removes 0.801 fC and multiplies the rate by 4.96.